# Binding an electron at one site of a simple cubic lattice

## Problem

An electron moves on an infinite simple cubic lattice of spacing \(a\), with one orbital per site, site energy zero and nearest-neighbour hopping \(-t\), where \(t>0\). With \(\mathbf k\) in units of \(1/a\), the band is

\[
\varepsilon(\mathbf k)=-2t(\cos k_x+\cos k_y+\cos k_z),\qquad -6t\le\varepsilon\le 6t .
\]

An impurity adds the energy \(U\) on site 0 and nowhere else, and electron–electron repulsion is left out.

(a) Find the condition for a normalizable state in terms of \(G(E)=\langle 0|(E-H_0)^{-1}|0\rangle\), and show that such a state lies outside the band.

(b) Evaluate \(G(-6t)\) and find the smallest \(|U|\) that binds.

(c) How do the binding energy and the weight on the impurity site behave just past the threshold?

(d) Take \(a=0.41\) nm and a band-edge mass of \(0.20\,m_0\), rough values for BaSnO\(_3\). Do wells of 2 eV and 5 eV on a tin site bind an electron?

## Hints

1. Write the Schrödinger equation in \(\mathbf k\) space. The impurity enters through one number, \(\psi(0)\).
2. For \(D>0\), \(1/D=\int_0^\infty e^{-Ds}ds\). This turns a sum of three cosines into a product of three equal factors.
3. The remaining integral converges slowly. Integrate numerically up to a finite \(s\) and treat the tail analytically.
4. For (c), subtract the band-edge integral from the integral at a small depth \(\delta\). The difference comes mainly from small \(k\).

## Solution

### (a) The condition

The equation \((E-H_0)\psi=U\psi(0)|0\rangle\) reads, in \(\mathbf k\) space,

\[
[E-\varepsilon(\mathbf k)]\,\psi(\mathbf k)=U\psi(0),\qquad
\psi(0)=\int\!\frac{d^3k}{(2\pi)^3}\,\psi(\mathbf k).
\]

If \(\psi(0)=0\), then \(\psi(\mathbf k)\) vanishes except on the surface \(\varepsilon=E\), which has zero volume, so there is no normalizable state. If \(\psi(0)\ne0\), divide by the bracket, integrate over the zone and cancel \(\psi(0)\):

\[
1=U\,G(E),\qquad G(E)=\int\!\frac{d^3k}{(2\pi)^3}\frac{1}{E-\varepsilon(\mathbf k)} .
\]

The norm must also be finite:

\[
\int\!\frac{d^3k}{(2\pi)^3}|\psi(\mathbf k)|^2=U^2|\psi(0)|^2\int\!\frac{d^3k}{(2\pi)^3}\frac{1}{[E-\varepsilon(\mathbf k)]^2}.
\]

For \(E\) inside the band, the surface \(\varepsilon=E\) has points with nonzero gradient. At a distance \(q\) from the surface the integrand grows as \(1/q^2\), and \(\int dq/q^2\) diverges. At the lower edge \(\varepsilon+6t\simeq tk^2\), and \(\int k^2dk/k^4\) diverges too; the upper edge is alike. A bound state therefore lies strictly outside the band.

### (b) The band-edge value

Put \(E=-6t-\delta\) with \(\delta\ge0\). Then

\[
E-\varepsilon(\mathbf k)=-2t\Big[\frac{\delta}{2t}+\sum_{i}(1-\cos k_i)\Big].
\]

Apply hint 2 to the bracket. Each angle gives \(\frac1{2\pi}\int_{-\pi}^{\pi}e^{s\cos k}dk=I_0(s)\), the modified Bessel function, so

\[
G(-6t-\delta)=-\frac{g(\delta)}{t},\qquad
g(\delta)=\frac12\int_0^\infty e^{-\delta s/2t}\,[e^{-s}I_0(s)]^3ds .
\]

The integrand is positive, which permits the exchange of integrals even at \(\delta=0\).

For the tail, start from \(e^{-s}I_0(s)=\frac1\pi\int_0^\pi e^{-s(1-\cos\theta)}d\theta\) and substitute \(w=1-\cos\theta\). Since \(dw=\sin\theta\,d\theta\) and \(\sin\theta=\sqrt{w(2-w)}\),

\[
e^{-s}I_0(s)=\frac1\pi\int_0^2\frac{e^{-sw}}{\sqrt{2w}}\Big(1-\frac w2\Big)^{-1/2}dw .
\]

At large \(s\) small \(w\) dominates. Expand the last factor as \(1+w/4+3w^2/32+\dots\) and extend the upper limit to infinity, at an exponentially small cost. The integrals of \(w^{-1/2}\), \(w^{1/2}\) and \(w^{3/2}\) against \(e^{-sw}\) are \(\sqrt{\pi/s}\) times \(1\), \(1/(2s)\) and \(3/(4s^2)\). Hence

\[
e^{-s}I_0(s)=\frac{1}{\sqrt{2\pi s}}\Big(1+\frac1{8s}+\frac9{128s^2}+\dots\Big).
\]

In the cube of the bracket, the coefficient of \(1/s\) is \(3/8\), and that of \(1/s^2\) is \(3\cdot\frac9{128}+3\cdot\frac1{64}=\frac{33}{128}\). Integrating term by term from \(S\) to infinity gives

\[
\int_S^\infty[e^{-s}I_0]^3ds\simeq\frac1{(2\pi)^{3/2}}\Big[\frac2{S^{1/2}}+\frac1{4S^{3/2}}+\frac{33}{320\,S^{5/2}}\Big].
\]

For \(S=20\) this is 0.028576. Numerical integration of the smooth integrand from 0 to 20 gives 0.476886. The sum is 0.505462, and half of it is

\[
g_0\equiv g(0)=0.252731,\qquad G(-6t)=-\frac{0.252731}{t}.
\]

Direct sums of \(1/[\varepsilon(\mathbf k)+6t]\) over the zone, extrapolated in mesh size, also give 0.252731.

Now let \(U=-|U|\). Below the band the condition becomes \(t/|U|=g(\delta)\). The integral shows that \(g\) falls continuously and steadily from \(g_0\) to zero as \(\delta\) grows. There is thus one root with \(\delta>0\) if \(t/|U|<g_0\), and none otherwise. Above the band \(G>0\), so an attractive site gives no root there. The threshold is

\[
\boxed{|U|>U_c=\frac{t}{g_0}=3.957\,t}
\]

Equality does not suffice, because the edge solution has infinite norm.

For a repulsive site, reverse the sign of the orbitals on every site with odd \(x+y+z\). Each hop joins an even to an odd site, so \(H_0\to-H_0\), while the impurity term is unchanged. Thus \(H_0+V\) becomes \(-(H_0-V)\): a state at \(E\) for \(-U\) corresponds to one at \(-E\) for \(+U\). The threshold is the same, and the state lies above the band.

Physically, confining the electron to one site costs kinetic energy of the order of the half-width \(6t\). The electron can lower this cost by spreading, so the threshold lies below \(6t\).

Diagonalizing a periodic cluster of \(22^3\) sites with \(|U|=5.2t\) gives a level \(0.52730t\) below the band, the value found from \(t/|U|=g(\delta)\). With \(U=+5.2t\) the state appears at \(E=+6.52730t\).

### (c) Just past the threshold

With \(D=\varepsilon(\mathbf k)+6t\),

\[
g_0-g(\delta)=t\int\!\frac{d^3k}{(2\pi)^3}\Big[\frac1D-\frac1{D+\delta}\Big]
=t\int\!\frac{d^3k}{(2\pi)^3}\frac{\delta}{D(D+\delta)} .
\]

For small \(\delta\) the main contribution comes from \(k\sim\sqrt{\delta/t}\), where \(D\simeq tk^2\). The rest of the zone contributes at order \(\delta\). Using \(d^3k/(2\pi)^3\to k^2dk/2\pi^2\),

\[
g_0-g(\delta)\simeq\frac{\delta}{2\pi^2}\int_0^\infty\frac{dk}{tk^2+\delta}
=\frac{\delta}{2\pi^2}\,\frac{\pi}{2\sqrt{t\delta}}=\frac1{4\pi}\sqrt{\frac\delta t}.
\]

Insert \(g(\delta)=t/|U|\) and square:

\[
\delta\simeq(4\pi)^2\,t\Big(g_0-\frac t{|U|}\Big)^2 .
\]

The level leaves the band edge quadratically in the excess depth. The site weight follows from setting the norm in (a) to one. Since \(G'(E)=-\int\frac{d^3k}{(2\pi)^3}(E-\varepsilon)^{-2}\),

\[
|\psi(0)|^2=-\frac1{U^2G'(E)} .
\]

Because \(E=-6t-\delta\), \(G'(E)=g'(\delta)/t\simeq-1/(8\pi t\sqrt{t\delta})\). The weight is then about \(8\pi t\sqrt{t\delta}/U^2\), which vanishes at threshold: the state spreads over ever more sites before it is lost.

### (d) Numbers for a tin site

BaSnO\(_3\) is an oxide channel material whose conduction band is mainly tin \(s\) on a simple cubic sublattice. Near the band bottom \(\varepsilon+6t\simeq ta^2k^2\), now with \(k\) in ordinary units. Equating this to \(\hbar^2k^2/2m^*\) gives

\[
t=\frac{\hbar^2}{2m^*a^2}=1.133\ \text{eV},\qquad
U_c=3.957\times1.133\ \text{eV}=4.48\ \text{eV}.
\]

Both wells are chosen values, not computed for a particular atom. The first, 2 eV, equals \(1.765t\) and does not bind in this model. The second, 5 eV, is a deliberately deep trial at \(4.412t\), and it binds. The law of (c) gives

\[
\delta\simeq157.9\times1.133\ \text{eV}\times(0.25273-0.22666)^2\approx0.12\ \text{eV}.
\]

Solving \(t/|U|=g(\delta)\) without the expansion gives 0.114 eV, so the leading law is about 7% too high. The site weight is 0.39: most of the electron sits elsewhere, even though the well is 5 eV deep. The level is 4.4 times the thermal energy at 300 K.

**How far the model carries.** Fitting the nearest-neighbour band to the band-edge mass gives a width \(12t=13.6\) eV, wider than the tin \(s\) band of BaSnO\(_3\), whose zone corner lies roughly 8 to 9 eV above its bottom. Second-neighbour hopping \(t_2=0.1t_1\) reduces this. Keeping the mass fixed requires \(t_1+4t_2=t\), so the zone corner lies \(12t_1=12t/1.4\approx8.6t\), or 9.7 eV, above the bottom. This is near the real width, though the shape need not match a band that is mixed with oxygen \(p\), and the threshold falls to 4.14 eV. In the original band, a mass of \(0.25\,m_0\) lowers it to 3.59 eV; both changes together give 3.31 eV.

Lattice polarization around a localized electron also deepens the well. For a radius \(R=a/2\) and rough permittivities of 20 (static) and 4 (optical), its size is

\[
\frac{e^2}{4\pi\varepsilon_0R}\Big(\frac14-\frac1{20}\Big)=1.40\ \text{eV}.
\]

This is an upper-scale estimate of the extra depth on the impurity site, since it presumes an electron already localized and omits the energy spent in polarizing the lattice. It also leaves out the slowly decaying part of the polarization well on the other sites, which would favour binding further. Adding it in full would deepen the 2 eV well to 3.40 eV, below 4.48 eV and just above 3.31 eV. That sum is not self-consistent: a 3.40 eV well so close to its threshold holds only about 0.15 of the electron, and the polarization scales with that weight, which gives about 2.2 eV. Polarization of this size therefore does not overturn the verdict for the 2 eV well, which remains a statement about the model and its rough inputs. The corrections tried here all favour binding and would place the level of the 5 eV well deeper. Others act the opposite way: in the bare model a mass below about \(0.18\,m_0\), or \(t_2=-0.1t_1\), lifts the threshold above 5 eV. The value 0.114 eV is thus no prediction of a real level.

A charged donor is a different case: its Coulomb tail binds at any strength, because spreading the electron over a large radius \(R\) reduces the kinetic cost as \(1/R^2\) but the attraction only as \(1/R\). The hydrogenic estimate with the same mass and static permittivity is 6.8 meV, well below the thermal energy of 25.9 meV at 300 K. This holds for an isolated, unscreened donor. The orbit radius is 5.3 nm, so above about \(10^{17}\) donors per cm\(^3\) the orbits overlap and the level merges with the band.

## Variation 1: what does a well that is too weak do?

Let \(\phi\) be the uniform band-bottom state of a large crystal of \(N\) sites, with \(\phi(0)=N^{-1/2}\). Scale the perturbed state \(\psi\) so that \(\langle\phi|\psi\rangle=1\), and let \(Q=1-|\phi\rangle\langle\phi|\) remove the band-bottom state. The Schrödinger equation then gives \(\psi=\phi+(E-H_0)^{-1}Q|0\rangle U\psi(0)\). The level shifts only by an amount of order \(t/N\), as found below, while the next band level lies of order \(t/N^{2/3}\) higher. For large \(N\) the element \(\langle0|(E-H_0)^{-1}Q|0\rangle\) therefore tends to the zone integral \(G(-6t)\), written \(G\) here. The part of \(\psi\) outside \(\phi\) has a squared norm of order \(N^{-2/3}\), so \(\psi\) is normalized in this limit. Taking the amplitude at site 0,

\[
\psi(0)=\phi(0)+UG\,\psi(0)\;\Rightarrow\;
\frac{|\psi(0)|^2}{|\phi(0)|^2}=\frac1{(1-g_0|U|/t)^2}.
\]

For the 2 eV well the ratio is \(1/(1-0.2527\times1.765)^2=3.26\): the electron is drawn to the site without being bound. The ratio diverges at the threshold.

Projecting the Schrödinger equation on \(\phi\) gives \((E+6t)\langle\phi|\psi\rangle=U\phi(0)\psi(0)\). The overlap is one by the chosen scaling, so for large \(N\)

\[
E+6t\simeq\frac1N\,\frac{U}{1-UG(-6t)} .
\]

The level returns to the band edge as \(1/N\), whereas a bound level keeps a finite depth. For \(|U|=2t\) the formula gives \(N(E+6t)=-4.044t\). Clusters of \(12^3\) and \(24^3\) sites, extrapolated in size, give \(-4.035t\).

## Variation 2: what if the well also reaches the neighbours?

Let each of the six neighbours carry \(fU\), with \(U<0\). All hopping elements are \(-t\), so the lowest bound state can be taken positive and has the full cubic symmetry. It involves \(|0\rangle\) and \(|s\rangle=6^{-1/2}\sum|\text{neighbour}\rangle\), with \(H_0|0\rangle=-\sqrt6\,t|s\rangle\). The elements \(\langle0|\cdot|0\rangle\) and \(\langle s|\cdot|0\rangle\) of \(G(E-H_0)=1\) are

\[
EG_{00}+\sqrt6\,t\,G_{0s}=1,\qquad EG_{s0}+\sqrt6\,t\,G_{ss}=0 .
\]

At \(E=-6t\), with \(b=6g_0-1=0.5164\), they give \(G_{0s}=-b/(\sqrt6\,t)\) and \(G_{ss}=-b/t\). Let \(v=|U|/t\). The threshold condition \(\det(1-VG)=0\) becomes

\[
(1-vg_0)(1-fvb)-\frac{fv^2b^2}{6}=0 .
\]

The coefficient of \(v^2\) is \(fb(g_0-b/6)=fb/6\), because \(b/6=g_0-1/6\). Hence

\[
1-(g_0+fb)\,v+\frac{fb}{6}v^2=0 .
\]

The smaller root marks the first binding as \(v\) grows. For \(f=0.1\) it is \(v=3.665\), or 4.15 eV with the \(t\) of part (d). Adding 10% of the central depth on each neighbour thus lowers the central depth needed by about 7%. The summed depth needed rises, though, from \(3.957t\) to \(1.6\times3.665t=5.86t\), so a well of fixed summed depth binds less easily when it is shared out in this way. For \(f=0\) the equation returns \(v=1/g_0\).

## Numbers as computed

```
Bessel integral from 0 to 20: 0.476886
analytic tail beyond 20: 0.028576
sum of integral and tail: 0.505462
g0 = -t G(-6t), full integral: 0.252731
g0 from extrapolated zone sums: 0.252731
critical |U|/t: 3.95678
critical |U|/t extrapolated from clusters: 3.944
root-law slope, numerical: 0.07970
root-law slope, 1/(4 pi): 0.07958
|U|/t = 4.8: depth/t cluster 0.28464, Green 0.28464, site weight 0.5507
|U|/t = 5.2: depth/t cluster 0.52730, Green 0.52730, site weight 0.6549
|U|/t = 5.6: depth/t cluster 0.80397, Green 0.80397, site weight 0.7241
|U|/t = 6.0: depth/t cluster 1.10392, Green 1.10392, site weight 0.7730
U/t = +5.2: state above band at E/t = 6.52730
|U|/t = 2: volume x shift/t, cluster -4.035, formula -4.044
|U|/t = 2: site density ratio, cluster 4.063, formula 4.089
input lattice constant: 0.41 nm
input effective mass: 0.20 m0
hopping t: 1.133 eV
model band width 12t: 13.60 eV
critical well depth: 4.48 eV
first well: 2.0 eV = 1.765 t
first well, band-bottom density ratio: 3.26
second well: 5.0 eV = 4.412 t
second well, level below band: 0.1135 eV
second well, root-law estimate: 0.1217 eV
second well, site weight: 0.386
thermal energy at 300 K: 0.0259 eV
second well, depth / thermal energy: 4.39
second-neighbour hopping ratio: 0.10
threshold with it, same mass: 3.654 t = 4.14 eV
threshold for mass 0.25 m0: 3.59 eV
threshold with both changes: 3.31 eV
share of well on each neighbour: 0.10
threshold with that spill: 3.665 t = 4.15 eV
input static, optical permittivity: 20, 4
hydrogenic binding of a charged donor: 6.8 meV
lattice polarization well, radius a/2: 1.40 eV
first well plus polarization: 3.40 eV
```
